# The Pulay DIIS Error Matrix and the Orbital Gradient

**Q:** In Pulay's DIIS, each Hartree–Fock iteration is judged by the matrix $FDS-SDF$. I see a difference of two matrix products. Why should it say anything about convergence, and what is $S$ doing there?

**A:** Let me fix the setting first. We have $N$ real, linearly independent basis functions with overlap matrix $S$, which is then positive definite. The molecule has a closed shell. The orbital coefficients are the columns of a square matrix $C=(C_o,C_v)$, with the doubly occupied orbitals in $C_o$ and the virtual ones in $C_v$. They are orthonormal:

$$C^TSC=1 .$$

The density matrix is that of one spin, $D=C_oC_o^T$, and the Fock matrix $F$ is symmetric. Write

$$e=FDS-SDF .$$

To see the role of $S$, go to an orthonormal basis. Its coefficients are the columns of a matrix $X$ with $X^TSX=1$. In it the Fock matrix is $F'=X^TFX$, and the density matrix is $D'=X^{-1}DX^{-T}$, because orbital coefficients transform as $C'=X^{-1}C$. Insert $XX^{-1}=1$ and $X^{-T}X^T=1$ into the first product:

$$X^TFDSX=(X^TFX)(X^{-1}DX^{-T})(X^TSX)=F'D' .$$

The second product is the transpose of the first and gives $D'F'$. Therefore

$$e'\equiv X^TeX=F'D'-D'F' .$$

The overlap matrices are what turns the expression into a true commutator. It asks whether the mean-field operator and the projector onto the occupied space commute.

**Q:** Commuting matrices can be diagonalized together, I grant. But which part of $F$ has to vanish for that? I would expect a condition on all of it.

**A:** Use the orbitals themselves as the orthonormal basis. Define $f=C^TFC$ and collect the occupations in a diagonal matrix $n$, with ones for occupied and zeros for virtual orbitals, so that $D=CnC^T$. Then

$$C^TeC=(C^TFC)\,n\,(C^TSC)-(C^TSC)\,n\,(C^TFC)=fn-nf ,$$

where each factor $C^TSC$ became the unit matrix. Multiplication by $n$ on the right scales columns, and on the left it scales rows. The elements are

$$(C^TeC)_{pq}=f_{pq}\,(n_q-n_p) .$$

Let $i,j$ denote occupied and $a,b$ virtual orbitals. For two occupied orbitals the bracket is $1-1=0$. For two virtual orbitals it is $0-0=0$. For $p=a$, $q=i$ it is $+1$, and for $p=i$, $q=a$ it is $-1$. In blocks, with $f_{vo}=C_v^TFC_o$ and $f_{ov}=f_{vo}^T$,

$$C^TeC=\begin{pmatrix}0&-f_{ov}\\ f_{vo}&0\end{pmatrix}.$$

If $f_{vo}=0$, the right side is zero. Since $C$ is invertible, $e=C^{-T}(C^TeC)C^{-1}$ is zero too. Conversely, if $e=0$, the left side is zero and so is $f_{vo}$. Thus

$$FDS-SDF=0\quad\Longleftrightarrow\quad C_v^TFC_o=0 .$$

The occupied-occupied and virtual-virtual blocks of $F$ are unrestricted.

**Q:** You have used orbitals that suit the argument. Can the equivalence be seen without choosing them?

**A:** One can count. For fixed $D$ and $S$, the map $F\mapsto FDS-SDF$ is linear. Take 6 basis functions, with 2 occupied and 4 virtual orbitals. A symmetric $F$ has $6\cdot7/2=21$ independent elements. The condition $f_{vo}=0$ imposes $2\cdot4=8$ independent linear constraints on them, so a space of dimension $21-8=13$ should be mapped to zero.

In a random nonorthogonal basis of this size, the numerical check finds the null space numerically from the map itself. Its dimension is 13, and the largest element of $f_{vo}$ among its basis vectors is $2\times10^{-16}$, which is rounding error.

**Q:** The Roothaan equations $FC=SC\varepsilon$ demand a fully diagonal $f$. You have a block-diagonal one. Is your condition not weaker?

**A:** It is weaker for the orbitals but equivalent for the density. Suppose $f_{vo}=0$. Diagonalize the two remaining blocks with orthogonal matrices $U$ and $V$, and take new orbitals $\tilde C=(C_oU,\,C_vV)$. They are still orthonormal, and $\tilde C^TF\tilde C=\varepsilon$ is diagonal. Because $\tilde C$ is square, $\tilde C^TS\tilde C=1$ implies $S\tilde C\tilde C^T=1$. Multiplying $\tilde C^TF\tilde C=\varepsilon$ from the left by $S\tilde C$ gives

$$F\tilde C=S\tilde C\varepsilon .$$

The density has not moved, since $C_oUU^TC_o^T=C_oC_o^T$. Canonical orbitals can therefore be found for the same determinant. Nothing here says that the occupied orbitals have the lowest eigenvalues.

**Q:** What if the occupations are fractional, as with thermal smearing? Then "occupied" and "virtual" are blurred.

**A:** The block statement then fails in general, because it relied on there being only two distinct occupations, one shared by all orbitals in $C_o$ and another by all orbitals in $C_v$. The element formula did not use that property and survives. The commutator now vanishes if and only if $f_{pq}=0$ for every pair with $n_p\neq n_q$.

In a random example with $n_1=1$ and $n_2=0.5$, the coupling is $f_{12}=-0.1050$ in arbitrary units. The formula gives

$$(C^TeC)_{12}=-0.1050\,(0.5-1)=0.0525 ,$$

which is the value obtained directly from the matrix products. Neither orbital is empty, yet their coupling contributes. From here on I return to occupations of one and zero.

**Q:** So the zero is settled. A program stops at a small number, though, not at zero. How large is $e'$ when $f_{vo}$ is small but finite?

**A:** Measure it by the Frobenius norm, $\|A\|^2=\sum_{pq}A_{pq}^2=\mathrm{Tr}(A^TA)$. In the orbital basis there are two nonzero blocks, and one is minus the transpose of the other:

$$\|C^TeC\|^2=\sum_{ai}f_{ai}^2+\sum_{ia}f_{ia}^2=2\|f_{vo}\|^2 .$$

**Q:** That is the orbital basis again. Suppose a program uses $X=S^{-1/2}$ instead, and the elements of $e'$ will then look quite different.

**A:** The elements change, but the norm does not. Let $X$ be any matrix with $X^TSX=1$, and write $X=CU$ with $U=C^{-1}X$. Then

$$1=X^TSX=U^TC^TSCU=U^TU ,$$

so $U$ is orthogonal. With $M=C^TeC$ we have $e'=U^TMU$ and

$$\|e'\|^2=\mathrm{Tr}(U^TM^TUU^TMU)=\mathrm{Tr}(M^TM)=\|M\|^2 ,$$

where $UU^T=1$ was used twice, the second time after a cyclic shift under the trace. Hence, for every orthonormal basis,

$$\|e'\|=\sqrt2\,\|f_{vo}\| .$$

**Q:** Then why not store $f_{vo}$ itself? It is smaller and has the same information.

**A:** For a stopping test it would serve. DIIS, however, forms linear combinations of error matrices from different iterations. The orbitals change from one iteration to the next, so the element $f_{ai}$ refers to different functions each time, and even the sign of an orbital is arbitrary. The matrix $e'$ depends on $F$, $D$ and a fixed $X$. Its elements keep their meaning, and they can be added.

**Q:** You still owe me the gradient. So far $F$ could be any symmetric matrix, and no energy has appeared.

**A:** We need to know how the energy responds when the occupied space changes. Consider a small change of the occupied orbitals, expanded in the complete set:

$$\delta C_o=C_oA+C_v\kappa .$$

Orthonormality to first order requires $\delta C_o^TSC_o+C_o^TS\,\delta C_o=A^T+A=0$. The change of the density is

$$\delta D=\delta C_o\,C_o^T+C_o\,\delta C_o^T
=C_o(A+A^T)C_o^T+C_v\kappa C_o^T+C_o\kappa^TC_v^T .$$

The first term vanishes. Mixing occupied orbitals among themselves does nothing to $D$, and what remains is

$$\delta D=C_v\kappa C_o^T+C_o\kappa^TC_v^T .$$

The numbers $\kappa_{ai}$ are rotation angles. For one pair, the finite rotation is $c_i\to c_i\cos\theta+c_a\sin\theta$, which for small $\theta=\kappa_{ai}$ is $c_i+\kappa_{ai}c_a$. For all pairs together one may use $C\to C\exp(K)$, where $K$ is antisymmetric with $K_{ai}=\kappa_{ai}=-K_{ia}$ and no other elements. This keeps the orbitals orthonormal and has the same first-order term.

**Q:** And the energy? The Fock matrix itself depends on $D$, so I expect an additional term from its change.

**A:** That term exists, and it fixes a factor of two. With the core Hamiltonian $h$ and the one-spin density, the restricted Hartree–Fock energy without the constant nuclear repulsion is

$$E=2\,\mathrm{Tr}(hD)+\mathrm{Tr}[D\,G(D)],$$

$$G(D)_{\mu\nu}=\sum_{\lambda\sigma}\left[2(\mu\nu|\lambda\sigma)-(\mu\lambda|\nu\sigma)\right]D_{\lambda\sigma},$$

and the Fock matrix is $F(D)=h+G(D)$. The map $G$ is linear. It is also symmetric in the sense that $\mathrm{Tr}[A\,G(B)]=\mathrm{Tr}[B\,G(A)]$ for symmetric $A$ and $B$: exchanging the index pair $\mu\nu$ with $\lambda\sigma$ leaves the bracket unchanged, by the permutation symmetry of the real integrals. Now vary $D$:

$$\delta E=2\,\mathrm{Tr}(h\,\delta D)+\mathrm{Tr}[\delta D\,G(D)]+\mathrm{Tr}[D\,G(\delta D)] .$$

The last term is the response you asked about. By the symmetry it equals the middle one, so

$$\delta E=2\,\mathrm{Tr}\{[h+G(D)]\,\delta D\}=2\,\mathrm{Tr}[F(D)\,\delta D] .$$

Insert $\delta D$ and shift factors cyclically under the trace:

$$\delta E=2\,\mathrm{Tr}(C_o^TFC_v\,\kappa)+2\,\mathrm{Tr}(C_v^TFC_o\,\kappa^T)
=2\sum_{ai}f_{ia}\kappa_{ai}+2\sum_{ai}f_{ai}\kappa_{ai} .$$

Since $f_{ia}=f_{ai}$, the orbital gradient is

$$g_{ai}=\frac{\partial E}{\partial\kappa_{ai}}\bigg|_{\kappa=0}=4f_{ai} .$$

One factor of two comes from the two spins, the other from the two terms of $\delta D$.

**Q:** I would like to see that 4 in a case I can do in my head.

**A:** Switch off the electron repulsion, so that $F=h$, and keep one occupied orbital $i$ and one virtual orbital $a$. Two electrons in the rotated orbital have the energy

$$E(\theta)=2\left[h_{ii}\cos^2\theta+h_{aa}\sin^2\theta+h_{ia}\sin2\theta\right].$$

The first two terms have zero slope at $\theta=0$. The last contributes $E'(0)=4h_{ia}$, as it should. This also shows the meaning of $f_{ai}$: if it is nonzero, a small admixture of orbital $a$, with the right sign, lowers the energy in first order.

**Q:** Then put the pieces together.

**A:** From $\|g\|=4\|f_{vo}\|$ and $\|f_{vo}\|=\|e'\|/\sqrt2$,

$$\|g\|=\frac{4}{\sqrt2}\,\|e'\|=2\sqrt2\,\|e'\| .$$

The proportionality holds at any distance from convergence, because no step assumed that $e'$ is small. The constant belongs to the conventions. If $e'$ is built with the spin-summed density $2D$, it doubles while the energy gradient stays the same, and the relation becomes $\|g\|=\sqrt2\,\|e'\|$.

**Q:** Does it survive a real molecule, with all its two-electron terms?

**A:** Take water in restricted Hartree–Fock with the 6-31G basis, O–H distances of 1.8 bohr and an angle of 105°. There are 13 basis functions, 5 occupied and 8 virtual orbitals, hence $5\cdot8=40$ rotation angles. Start from the eigenvectors of $h$. The gradient is obtained without the Fock block: each pair is rotated by small positive and negative angles, and the energies are differenced.

At this starting point $\|f_{vo}\|=1.8248$ hartree. The two relations predict

$$\|e'\|=\sqrt2\times1.8248=2.5807\ \text{hartree},$$

$$\|g\|=4\times1.8248=7.2992\ \text{hartree per radian}.$$

The directly computed values are 2.5806 and 7.2991; the differences come from rounding the input. The largest single gradient element has magnitude 3.897, and four times its Fock element is $4\times0.9742=3.897$.

The subsequent DIIS iterations, with at most six stored matrices, give the following values, in hartree, with the gradient per radian. They describe this run, not the molecule: with eight stored matrices $\|e'\|$ at iteration 7 is $1.54\times10^{-4}$, and in the cc-pVDZ and cc-pVTZ bases the starting $\|e'\|$ is 3.12 and 7.78. Here $\Delta E$ is the energy above the converged one.

| Iteration | $\Delta E$ | $\lVert e'\rVert$ | $\lVert g\rVert$ | $\lVert e\rVert/\lVert e'\rVert$ |
|---|---|---|---|---|
| 0 | 6.35 | 2.581 | 7.299 | 0.979 |
| 1 | 5.15 | 2.369 | 6.700 | 0.797 |
| 2 | 0.116 | 0.519 | 1.467 | 1.194 |
| 4 | 2.01e-4 | 1.54e-2 | 4.35e-2 | 0.913 |
| 7 | 1.86e-8 | 1.12e-4 | 3.17e-4 | 1.274 |

In all eight iterations printed by the program, $\|g\|/\|e'\|$ is 2.8284, which is $2\sqrt2$ to the digits shown.

**Q:** Your last column is not constant. That is the matrix in the original basis, without $X$?

**A:** Yes, and it shows why the orthonormal basis belongs in the statement. With $X=S^{-1/2}$ we have $e=S^{1/2}e'S^{1/2}$. Multiplying a matrix by $S^{1/2}$ from either side multiplies its Frobenius norm by at most the largest eigenvalue of $S^{1/2}$, which is $\sqrt{s_{\max}}$. Two such factors give $\|e\|\le s_{\max}\|e'\|$. The same argument for $e'=S^{-1/2}eS^{-1/2}$ gives $\|e'\|\le\|e\|/s_{\min}$. Together,

$$s_{\min}\|e'\|\le\|e\|\le s_{\max}\|e'\| .$$

For this molecule in the 6-31G basis $s_{\min}=0.067$ and $s_{\max}=3.45$; in cc-pVTZ they are 0.0025 and 5.12. These are bounds and need not be reached: in the eigenbasis of $S$ the elements are $e_{pq}=\sqrt{s_ps_q}\,e'_{pq}$, and the diagonal of the antisymmetric $e'$ is zero, so only pairs $p\ne q$ contribute. In the printed iterations the ratio lies between 0.80 and 1.27; over the same iterations in cc-pVTZ it lies between 1.06 and 2.18.

The zero of $e$ is the same in every basis, but its size can mislead. From iteration 0 to 1 the gradient norm falls by 8%, since $6.700/7.299=0.918$. The raw norm falls by 25%, since $(2.369\times0.797)/(2.581\times0.979)=0.747$. The error can go either way: in cc-pVDZ the same step multiplies the gradient norm by 0.811 but the raw norm only by 0.932.

**Q:** The energy error in your table drops much faster than the commutator. If both measure convergence, which one should I believe?

**A:** They measure different orders. Near a stationary point, let $x$ be the vector of rotation angles away from it and $H$ the matrix of second derivatives, assumed invertible. To leading order $\Delta E=\tfrac12x^THx$ and $g=Hx$, so $x=H^{-1}g$ and

$$\Delta E=\tfrac12\,g^TH^{-1}g .$$

The energy error is quadratic in the gradient. In the table, $\Delta E/\|g\|^2$ is $2.01\times10^{-4}/(4.35\times10^{-2})^2=0.11$ per hartree at iteration 4 and $1.86\times10^{-8}/(3.17\times10^{-4})^2=0.19$ per hartree at iteration 7. Meanwhile $\Delta E$ itself has fallen by a factor of about $10^4$. The quotient need not be constant, because it depends on the direction of $g$. The error of the orbitals is of first order in $g$. Along a fixed direction of $x$ it therefore falls in proportion to $\|e'\|$, but only as the square root of $\Delta E$: an energy error smaller by a factor of 100 means an orbital error smaller by a factor of 10.

**Q:** Here is a case that worries me. I diagonalize $F$, fill the lowest orbitals and form a new $D$. These orbitals are eigenvectors of $F$, so $f$ is diagonal and the commutator is zero. Have I converged after one step?

**A:** No. You have combined the old Fock matrix with the new density. The algebra is correct: $F(D_{\text{old}})$ does commute with $D_{\text{new}}$ in the sense of $e=0$, whatever the quality of either. But the derivation of the gradient used $\delta E=2\,\mathrm{Tr}[F(D)\,\delta D]$, where $F$ is built from the density being varied.

For water after the first diagonalization of the Fock matrix (iteration 1 in the table), the mismatched pair gives $\|e'\|=2\times10^{-14}$ hartree. With $F(D_{\text{new}})$ the norm is 2.369 hartree, and the finite-difference gradient norm is 6.700 hartree per radian. The equivalence with a vanishing Fock block holds for both pairs; the link to the energy holds for the matched one.

**Q:** DIIS itself mixes Fock matrices from several densities. Is the residual that it minimizes still a gradient?

**A:** In general it is not. Let the weights satisfy $\sum_kw_k=1$, and define $\bar F=\sum_kw_kF_k$ and $\bar D=\sum_kw_kD_k$. DIIS minimizes the norm of $\sum_kw_ke'_k$, in which each $F_k$ multiplies its own $D_k$. Compare that with the product of the averages:

$$\sum_kw_kF_kD_k-\bar F\bar D=\sum_kw_k(F_k-\bar F)(D_k-\bar D) .$$

To verify this, expand the right side. The two cross terms give $-\bar F\bar D$ each, and the last term gives $+\bar F\bar D$. The same holds with the factors in reverse order. The mixed residual therefore differs from the commutator of $\bar F$ and $\bar D$ by terms of second order in the spread of the stored matrices. Moreover, $\bar D$ is in general not idempotent, so it need not describe a determinant. The gradient interpretation applies to each stored $e'_k$, and convergence should be judged by the newest of them, evaluated with its own Fock matrix.

**Q:** Suppose I do that and the norm goes to zero. Have I found the ground state?

**A:** You have found a stationary point of the Hartree–Fock energy. Return to the two-orbital model without repulsion and set $h_{ia}=0$. The gradient vanishes, and the second derivative is

$$E''(0)=4(h_{aa}-h_{ii}) .$$

If the electrons occupy the upper orbital, this is negative. The commutator is zero, yet the energy is at a maximum with respect to the rotation. To distinguish a minimum from a saddle point or a maximum, one needs the second derivatives, which $FDS-SDF$ at a single density does not contain. Even a minimum found in this way is only a local one, and another solution may have a lower energy.

## Values computed for the example and the checks

```
Random-basis test of the linear map F -> FDS - SDF
  basis functions 6, occupied 2, virtual 4
  independent elements of symmetric F: 21
  rank of map: 8, kernel dimension: 13
  largest |f_vo| element in kernel: 2.4e-16
Fractional occupations 1 and 0.5 (random F, arbitrary unit)
  f_12 = -0.1050, commutator element = 0.0525
Water, RHF/6-31G
  O-H distance 1.8 bohr, angle 105.0 degree
  basis functions 13, occupied 5, virtual 8
  rotation angles: 40
  overlap eigenvalues: min 0.0672, max 3.4514
Core-Hamiltonian guess (iteration 0)
  |f_vo| = 1.824765 hartree
  |e'|   = 2.580607 hartree
  |g|    = 7.299059 hartree/radian (finite differences)
  largest gradient element, magnitude: 3.896650 hartree/radian
  Fock element of same pair, magnitude: 0.974163 hartree
New density after first diagonalization (iteration 1)
  |e'| with old Fock matrix: 1.8e-14 hartree
  |e'| with its own Fock matrix: 2.368835 hartree
  |g| by finite differences: 6.700077 hartree/radian
DIIS iterations with |e'| > 1e-4 hartree
(E-E_final and |e'| in hartree, |g| in hartree/radian)
 it   E-E_final      |e'|         |g|      |g|/|e'|  |e|/|e'|
  0   6.351e+00   2.581e+00   7.299e+00    2.8284    0.9792
  1   5.150e+00   2.369e+00   6.700e+00    2.8284    0.7970
  2   1.157e-01   5.188e-01   1.467e+00    2.8284    1.1935
  3   5.919e-03   9.807e-02   2.774e-01    2.8284    1.2055
  4   2.010e-04   1.539e-02   4.353e-02    2.8284    0.9131
  5   1.991e-05   4.540e-03   1.284e-02    2.8284    0.9963
  6   1.174e-06   1.704e-03   4.820e-03    2.8284    1.0721
  7   1.861e-08   1.121e-04   3.171e-04    2.8284    1.2741
2*sqrt(2) = 2.8284
Converged at iteration 11, |e'| = 5.9e-08 hartree
Final total energy: -75.98419297 hartree
PySCF total energy: -75.98419297 hartree
```
